# Why a free nanowire has four zero-frequency phonon branches: a numerical check

```python
# Result under test: a free nanowire has FOUR phonon branches that reach zero
# frequency (2 flexural, 1 torsional, 1 longitudinal); a bulk crystal has three.
# The fourth exists because rotation about the wire axis stretches no bond and
# repeats from cell to cell along the wire.
# Model: n x n columns of a simple cubic lattice along z, equal central springs to
# nearest and next-nearest neighbours, all at rest length.
# Reduced units: spacing a = 1, spring k = 1, mass m = 1; q is the wavenumber
# along z in 1/a, frequencies are in sqrt(k/m).
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid

STEPS = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, 1, 0), (1, -1, 0),
         (1, 0, 1), (-1, 0, 1), (0, 1, 1), (0, -1, 1)]


def build(n, lateral_periodic=False):
    """Column positions (x, y) and bonds (start, end, bond vector)."""
    xy = np.array([(i, j) for i in range(n) for j in range(n)], float)
    xy -= (n - 1) / 2
    start, end, vec = [], [], []
    for i in range(n):
        for j in range(n):
            for dx, dy, dz in STEPS:
                p, r = i + dx, j + dy
                inside = 0 <= p < n and 0 <= r < n
                if inside or lateral_periodic:
                    start.append(i * n + j)
                    end.append((p % n) * n + r % n)
                    vec.append((dx, dy, dz))
    return xy, np.array(start), np.array(end), np.array(vec, float)


def stretch_matrix(q, model):
    """Linear map from cell displacements to bond stretches."""
    xy, start, end, vec = model
    unit = vec / np.linalg.norm(vec, axis=1)[:, None]
    rows = np.arange(len(vec))
    B = np.zeros((len(vec), 3 * len(xy)), complex)
    for c in range(3):
        B[rows, 3 * end + c] += unit[:, c] * np.exp(1j * q * vec[:, 2])
        B[rows, 3 * start + c] -= unit[:, c]
    return B


def dynamical(q, model):
    B = stretch_matrix(q, model)
    return B.conj().T @ B


def spring_energy(u_start, u_end, vec):
    """Full nonlinear spring energy from actual bond lengths."""
    new = np.linalg.norm(vec + u_end - u_start, axis=1)
    return 0.5 * np.sum((new - np.linalg.norm(vec, axis=1)) ** 2)


def zero_count(matrix):
    return int(np.sum(np.linalg.eigvalsh(matrix) < 1e-9))


# --- dynamical matrix against the nonlinear energy of a frozen wave ---
rng = np.random.default_rng(1)
small = build(3)
cells, amp = 8, 1e-4
q_wave = 2 * np.pi / cells
w = rng.normal(size=27) + 1j * rng.normal(size=27)
energy = 0.0
for cell in range(cells):
    u0 = amp * (w * np.exp(1j * q_wave * cell)).real.reshape(-1, 3)
    u1 = amp * (w * np.exp(1j * q_wave * (cell + 1))).real.reshape(-1, 3)
    upper = small[3][:, 2:3] > 0
    u_end = np.where(upper, u1[small[2]], u0[small[2]])
    energy += spring_energy(u0[small[1]], u_end, small[3])
harmonic = amp**2 * cells / 4 * (w.conj() @ dynamical(q_wave, small) @ w).real
assert abs(energy / harmonic - 1) < 1e-5

# --- zero modes at q = 0: free wire, laterally periodic crystal, single row ---
n = 8
wire, bulk, row = build(n), build(n, True), build(1)
xy = wire[0]
sites = n * n
D0 = dynamical(0.0, wire)
zeros_wire = zero_count(D0)
zeros_bulk = zero_count(dynamical(0.0, bulk))
zeros_row = zero_count(dynamical(0.0, row))
assert (zeros_wire, zeros_bulk, zeros_row) == (4, 3, 3)
assert zero_count(dynamical(0.0, build(2))) == 4

rotation = np.zeros((sites, 3))
rotation[:, 0], rotation[:, 1] = -xy[:, 1], xy[:, 0]
rigid = np.column_stack([np.tile(np.eye(3)[c], sites) for c in range(3)]
                        + [rotation.ravel()])
basis, _ = np.linalg.qr(rigid)
null_vectors = np.linalg.eigh(D0)[1][:, :4]
leftover = null_vectors - basis @ (basis.T @ null_vectors)
assert np.abs(leftover).max() < 1e-7

# --- a finite rotation about the axis: free in the wire, costly in the crystal ---
angle = np.radians(1.0)
turn = np.zeros((sites, 3))
turn[:, 0] = (np.cos(angle) - 1) * xy[:, 0] - np.sin(angle) * xy[:, 1]
turn[:, 1] = np.sin(angle) * xy[:, 0] + (np.cos(angle) - 1) * xy[:, 1]
cost_wire = spring_energy(turn[wire[1]], turn[wire[2]], wire[3])
cost_bulk = spring_energy(turn[bulk[1]], turn[bulk[2]], bulk[3])
assert cost_wire < 1e-20 and cost_bulk > 1e-3

# --- static stiffnesses with relaxed atoms, against branch frequencies ---
_, start, end, vec = wire
unit = vec / np.linalg.norm(vec, axis=1)[:, None]
dz = vec[:, 2]
B0 = stretch_matrix(0.0, wire).real


def relaxed_stiffness(stretch):
    shift = np.linalg.lstsq(B0, -stretch, rcond=1e-10)[0]
    return np.sum((stretch + B0 @ shift) ** 2)


twist_stiff = relaxed_stiffness(dz * np.sum(unit * rotation[end], axis=1))
axial_stiff = relaxed_stiffness(dz * unit[:, 2])
bend_stiff = relaxed_stiffness(unit[:, 0] * dz**2 / 2
                               - unit[:, 2] * xy[end, 0] * dz)
inertia = np.sum(xy**2)
q = 0.005
values, vectors = np.linalg.eigh(dynamical(q, wire))
predicted = np.array([bend_stiff * q**4 / sites, bend_stiff * q**4 / sites,
                      twist_stiff * q**2 / inertia, axial_stiff * q**2 / sites])
assert np.allclose(values[:4], predicted, rtol=3e-3, atol=0)
rot_unit = rotation.ravel() / np.linalg.norm(rotation)
twist_overlap = abs(rot_unit @ vectors[:, 2]) ** 2
assert twist_overlap > 0.99

# --- flexural waves tilt each section, and the tilt removes the q^2 energy ---
for b in range(2):
    u = vectors[:, b].reshape(-1, 3)
    sideways = u[:, :2].mean(axis=0)
    tilt = xy.T @ u[:, 2] / np.sum(xy[:, 0] ** 2)
    error = np.linalg.norm(tilt + 1j * q * sideways)
    assert error < 0.01 * q * np.linalg.norm(sideways)


def trial_energy(qv, tilted):
    u = np.zeros((sites, 3), complex)
    u[:, 0] = 1
    if tilted:
        u[:, 2] = -1j * qv * xy[:, 0]
    return np.linalg.norm(stretch_matrix(qv, wire) @ u.ravel()) ** 2


ratio_flat = trial_energy(0.01, False) / trial_energy(0.005, False)
ratio_tilt = trial_energy(0.01, True) / trial_energy(0.005, True)
assert abs(ratio_flat - 4) < 0.04 and abs(ratio_tilt - 16) < 0.16

# --- axial tension, carried by the bonds along z ---
strain = 1e-3
tension = strain * axial_stiff
transverse = np.tile([1.0, 1.0, 0.0], sites)
q_test = 0.01
D_tense = dynamical(q_test, wire) + np.diag(
    tension / sites * (2 - 2 * np.cos(q_test)) * transverse)
string_beam = (tension * q_test**2 + bend_stiff * q_test**4) / sites
assert abs(np.linalg.eigvalsh(D_tense)[0] / string_beam - 1) < 0.01
q_cross = np.sqrt(tension / bend_stiff)

# --- weak attachment of one side face to a fixed support ---
support = 0.01
on_face = np.repeat(xy[:, 1] == xy[:, 1].min(), 3).astype(float)
D_held = D0 + np.diag(support * on_face)
zeros_held = zero_count(D_held)
assert zeros_held == 0
held_freq = np.sqrt(np.linalg.eigvalsh(D_held)[0])

# --- lowest cross-section vibration and its scaling with width ---
spectrum = np.sqrt(np.abs(np.linalg.eigvalsh(D0)))
shear_mode = 2 * np.sin(np.pi / (2 * n))
assert np.min(np.abs(spectrum - shear_mode)) < 1e-8
gap = spectrum[4]
gap_12 = np.sqrt(np.linalg.eigvalsh(dynamical(0.0, build(12)).real)[4])
assert abs(gap * n / (gap_12 * 12) - 1) < 0.10

# --- physical parameters ---
a, k = 0.25e-9, 20.0
mass = 50 * const.atomic_mass
omega0 = np.sqrt(k / mass)
kelvin = const.hbar * omega0 / const.k
mev = const.hbar * omega0 / const.e * 1e3
width = n * a
v_twist = np.sqrt(twist_stiff / inertia) * a * omega0
v_long = np.sqrt(axial_stiff / sites) * a * omega0
bend_coeff = np.sqrt(bend_stiff / sites) * a**2 * omega0

# --- ballistic heat conductance from the whole dispersion ---
# Up to 20 K the sum is converged in q. At 300 K this grid gives a value about 3%
# too low: finer grids give about 11.5 quanta.
q_grid = np.pi * np.linspace(0, 1, 121) ** 2
branches = np.array([np.sqrt(np.abs(np.linalg.eigvalsh(dynamical(p, wire))))
                     for p in q_grid])
fifth_min = branches[:, 4].min()
x = np.linspace(1e-6, 60, 120001)
weight = (x / 2 / np.sinh(x / 2)) ** 2
area = cumulative_trapezoid(weight, x, initial=0)


def quanta(T):
    """Conductance divided by pi^2 kB^2 T / (3 h)."""
    filled = np.interp(branches * kelvin / T, x, area)
    return np.sum(np.abs(np.diff(filled, axis=0))) / (np.pi**2 / 3)


assert abs(quanta(2.0) - 4) < 4e-3
quantum_per_K = np.pi**2 * const.k**2 / (3 * const.h)


# --- reflection at an abrupt joint: impedance formula against a joined chain ---
# The impedance ratios 4 (longitudinal) and 16 (torsional) for a doubled width hold
# for wires that share an axis and are many atoms across.
def joint_transmission(g):
    p = 1e-3
    w2 = 2 - 2 * np.cos(p)
    ph = np.exp(1j * p)
    M = np.array([[2 - w2 - ph, -1], [-1, 1 + g - g * w2 - g * ph]])
    r, t = np.linalg.solve(M, [1 / ph - (2 - w2), 1])
    assert abs(abs(r) ** 2 + g * abs(t) ** 2 - 1) < 1e-8
    return g * abs(t) ** 2


pass_long, pass_twist = joint_transmission(4), joint_transmission(16)
for g, value in ((4, pass_long), (16, pass_twist)):
    assert abs(value - 4 * g / (1 + g) ** 2) < 1e-4

print(f"spacing a = {a*1e9:.2f} nm, mass = {mass/const.atomic_mass:.0f} u, "
      f"spring k = {k:.0f} N/m")
print(f"columns = {n} x {n}, width n*a = {width*1e9:.2f} nm")
print(f"density = {mass/a**3:.0f} kg/m^3")
print(f"frequency unit sqrt(k/m) = {omega0:.4e} rad/s = {mev:.3f} meV")
print(f"frequency unit as temperature = {kelvin:.2f} K")
print(f"zero modes at q=0, free wire: {zeros_wire}")
print(f"zero modes at q=0, laterally periodic crystal: {zeros_bulk}")
print(f"zero modes at q=0, single row of atoms: {zeros_row}")
print(f"zero modes at q=0, wire with one face held: {zeros_held}")
print(f"1 degree turn, energy per cell, wire: {cost_wire*k*a**2/const.e:.1e} eV")
print(f"1 degree turn, energy per cell, periodic crystal: "
      f"{cost_bulk*k*a**2/const.e:.3f} eV")
print(f"twist stiffness C = {twist_stiff:.3f} k a^3")
print(f"stretch stiffness S = {axial_stiff:.3f} k a")
print(f"bend stiffness K = {bend_stiff:.3f} k a^3")
print(f"sum of x^2+y^2 over the section = {inertia:.1f} a^2")
print(f"test wavenumber q = {q:.3f} /a")
for name, v, p in zip(("flexural 1", "flexural 2", "torsional", "longitudinal"),
                      values, predicted):
    print(f"{name}: lattice {np.sqrt(v):.5e}, static stiffness "
          f"{np.sqrt(p):.5e} sqrt(k/m)")
print(f"weight of rigid rotation in torsional mode = {twist_overlap:.5f}")
print(f"torsional speed = {v_twist:.0f} m/s")
print(f"longitudinal speed = {v_long:.0f} m/s")
print(f"flexural omega/q^2 = {bend_coeff:.3e} m^2/s")
print(f"energy ratio on doubling q, no tilt = {ratio_flat:.3f}")
print(f"energy ratio on doubling q, with tilt = {ratio_tilt:.3f}")
print(f"conductance quantum / T = {quantum_per_K*1e12:.4f} pW/K^2")
for T in (2, 5, 10, 20, 300):
    g = quanta(T)
    print(f"T = {T} K: {g:.3f} quanta, G = {g*quantum_per_K*T*1e12:.2f} pW/K")
print(f"torsional share at 2 K = {quantum_per_K*2*1e12:.3f} pW/K")
print(f"fifth mode at q=0 = {gap*mev:.3f} meV = {gap*kelvin:.1f} K")
print(f"lowest point of fifth branch over all q = {fifth_min*kelvin:.1f} K")
print(f"gap*n for n=8: {gap*n:.3f}, for n=12: {gap_12*12:.3f} sqrt(k/m)")
print(f"fifth mode scaled to 100 nm width = "
      f"{gap_12*12*a/100e-9*kelvin:.2f} K")
print(f"support springs = {support:.2f} k: lowest q=0 mode = "
      f"{held_freq*mev:.3f} meV = {held_freq*kelvin:.2f} K")
print(f"strain {strain*100:.1f} %: flexural tension and bending terms equal at q = "
      f"{q_cross/a*1e-9:.4f} /nm, wavelength {2*np.pi*a/q_cross*1e9:.0f} nm")
print(f"joint to double width: longitudinal transmission = {pass_long:.3f}")
print(f"joint to double width: torsional transmission = {pass_twist:.3f}")
print(f"1 um length: lowest torsional standing wave = "
      f"{const.hbar*np.pi*v_twist/1e-6/const.k:.3f} K")
print(f"torsional thermal wavelength h v/(kB T) at 5 K = "
      f"{const.h*v_twist/(const.k*5)*1e9:.1f} nm")
print("tests ok")
```

Printed output:

```
spacing a = 0.25 nm, mass = 50 u, spring k = 20 N/m
columns = 8 x 8, width n*a = 2.00 nm
density = 5314 kg/m^3
frequency unit sqrt(k/m) = 1.5520e+13 rad/s = 10.216 meV
frequency unit as temperature = 118.55 K
zero modes at q=0, free wire: 4
zero modes at q=0, laterally periodic crystal: 3
zero modes at q=0, single row of atoms: 3
zero modes at q=0, wire with one face held: 0
1 degree turn, energy per cell, wire: 5.8e-30 eV
1 degree turn, energy per cell, periodic crystal: 1.072 eV
twist stiffness C = 547.603 k a^3
stretch stiffness S = 145.925 k a
bend stiffness K = 703.867 k a^3
sum of x^2+y^2 over the section = 672.0 a^2
test wavenumber q = 0.005 /a
flexural 1: lattice 8.28888e-05, static stiffness 8.29078e-05 sqrt(k/m)
flexural 2: lattice 8.28888e-05, static stiffness 8.29078e-05 sqrt(k/m)
torsional: lattice 4.51354e-03, static stiffness 4.51355e-03 sqrt(k/m)
longitudinal: lattice 7.54990e-03, static stiffness 7.54996e-03 sqrt(k/m)
weight of rigid rotation in torsional mode = 1.00000
torsional speed = 3503 m/s
longitudinal speed = 5859 m/s
flexural omega/q^2 = 3.217e-06 m^2/s
energy ratio on doubling q, no tilt = 4.000
energy ratio on doubling q, with tilt = 16.000
conductance quantum / T = 0.9464 pW/K^2
T = 2 K: 4.000 quanta, G = 7.57 pW/K
T = 5 K: 4.008 quanta, G = 18.97 pW/K
T = 10 K: 4.454 quanta, G = 42.15 pW/K
T = 20 K: 7.668 quanta, G = 145.14 pW/K
T = 300 K: 11.133 quanta, G = 3160.86 pW/K
torsional share at 2 K = 1.893 pW/K
fifth mode at q=0 = 3.986 meV = 46.3 K
lowest point of fifth branch over all q = 46.3 K
gap*n for n=8: 3.121, for n=12: 3.133 sqrt(k/m)
fifth mode scaled to 100 nm width = 0.93 K
support springs = 0.01 k: lowest q=0 mode = 0.162 meV = 1.88 K
strain 0.1 %: flexural tension and bending terms equal at q = 0.0576 /nm, wavelength 109 nm
joint to double width: longitudinal transmission = 0.640
joint to double width: torsional transmission = 0.221
1 um length: lowest torsional standing wave = 0.084 K
torsional thermal wavelength h v/(kB T) at 5 K = 33.6 nm
tests ok
```
